# Third-order dispersion and the MP2.5 weight in oscillator and lattice models: a numerical check

```python
# Result under test: order-v^2 (dispersion) interaction of two non-overlapping monomers.
# D = HF pair gaps, a,b = intramonomer singlet kernels, v = intermonomer coupling.
#   E2 = -sum v^2/(D+D'),  E3 = t.a.t + 2 t.(b/(D+D)).v + (A<->B),  t = v/(D+D')
#   one mode: E = -(v^2/2) P^(1/2) Q^(-3/2), P = D+a-b, Q = D+a+b
#   pure screening a=b=x D/2: E/E2 = (1+x)^(-3/2);  ring energy with PSD kernel a=b: E2 < E < E2+E3
#   ideal weight w = (E-E2)/E3; MP3 = E2+E3; MP2.5 = E2+E3/2. Energies eV, lengths Angstrom.
import numpy as np
from itertools import combinations
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import binom
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
KCAL = sc.e * sc.N_A / (1000 * sc.calorie)

def rspt(e0, W, order):
    # Rayleigh-Schroedinger series in the H0 eigenbasis, reference = state 0
    R = np.zeros_like(e0); R[1:] = 1 / (e0[0] - e0[1:])
    psi = [np.eye(len(e0))[0]]; E = [e0[0]]
    for n in range(1, order + 1):
        Wp = W @ psi[n - 1]; E.append(Wp[0])
        psi.append(R * (Wp - sum(E[k] * psi[n - k] for k in range(1, n + 1))))
    return np.array(E)

def e2(DA, DB, v):
    return -np.sum(v**2 / (DA[:, None] + DB[None, :]))

def e3(DA, aA, bA, DB, aB, bB, v):
    def side(D, a, b, Dp, u):
        t = u / (D[:, None] + Dp[None, :])
        return np.sum(t * (a @ t)) + 2 * np.sum(t * ((b / (D[:, None] + D[None, :])) @ u))
    return side(DA, aA, bA, DB, v) + side(DB, aB, bB, DA, v.T)

def casimir_polder(DA, aA, bA, DB, aB, bB, v):
    def chi(D, a, b, w):
        return 2 * np.linalg.inv(np.diag(D) + a + b + w * w * np.linalg.inv(np.diag(D) + a - b))
    f = lambda w: np.trace(chi(DA, aA, bA, w) @ v @ chi(DB, aB, bB, w) @ v.T)
    return -quad(f, 0, np.inf, epsabs=1e-14, epsrel=1e-11, limit=200)[0] / (2 * np.pi)

def boson(D, a, b, v, nmax):
    c = np.diag(np.sqrt(np.arange(1., nmax + 1)), 1); I = np.eye(nmax + 1)
    w = a * c.T @ c + 0.5 * b * (c @ c + c.T @ c.T); n = np.arange(nmax + 1.)
    return D * (n[:, None] + n[None, :]).ravel(), np.kron(w, I) + np.kron(I, w) + v * np.kron(c + c.T, c + c.T)

def series_v2(D, a, b, order=6):
    h = 1e-3 * D   # coefficient of v^2 in each order; v^4 leakage is of relative size 1e-6
    return (rspt(*boson(D, a, b, h, 14), order) - rspt(*boson(D, a, b, 0., 14), order)) / h**2

def fock_ground(D, a, b, v):
    e0, W = boson(D, a, b, v, 24)
    return np.linalg.eigvalsh(np.diag(e0) + W)[0]

def modes(D, a, b, v):
    P, Q = D + a - b, D + a + b
    return 0.5 * (np.sqrt(P * (Q + 2 * v)) + np.sqrt(P * (Q - 2 * v))) - np.sqrt(P * Q)

# single-mode oscillators: Fock-space definition against closed forms
for a, b in [(0.1, 0.25), (-0.2, 0.05), (0.2, 0.2)]:
    assert abs(fock_ground(1., a, b, 0.05) - fock_ground(1., a, b, 0.) - modes(1., a, b, 0.05)) < 1e-9
    s = series_v2(1., a, b)
    assert abs(s[2] + 0.5) < 1e-7 and abs(s[3] / s[2] + (a + 2 * b)) < 1e-7
    m = lambda z: np.array([[z]])
    cp = casimir_polder(np.ones(1), m(a), m(b), np.ones(1), m(a), m(b), m(1.))
    assert abs(cp + 0.5 * (1 + a - b)**0.5 * (1 + a + b)**-1.5) < 1e-8
s = series_v2(1., 0.2, 0.2)
for n in range(2, 7):
    assert abs(s[n] / s[2] - binom(-1.5, n - 2) * 0.4**(n - 2)) < 1e-4
print("x=0.4 orders 2..6 over E2:", np.round(s[2:] / s[2], 4))

# many modes, PSD kernels: normal modes, Casimir-Polder, tangent and bracketing
rng = np.random.default_rng(1)
for trial in range(40):
    DA, DB = 1 + rng.random(3), 1 + rng.random(2)
    MA, MB = rng.normal(size=(3, 3)), rng.normal(size=(2, 2)); sk = 0.05 + 0.5 * rng.random()
    KA, KB, v = sk * MA @ MA.T, sk * MB @ MB.T, 0.3 * rng.normal(size=(3, 2))
    D = np.concatenate([DA, DB]); rt = np.sqrt(D)
    zp = lambda l: 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(
        rt[:, None] * (np.diag(D) + 2 * np.block([[KA, l * v], [l * v.T, KB]])) * rt[None, :])))
    ex = (zp(3e-3) - zp(0.)) / 9e-6
    E2, E3 = e2(DA, DB, v), e3(DA, KA, KA, DB, KB, KB, v)
    assert E2 < ex < E2 + E3
    if trial < 4:
        assert abs(casimir_polder(DA, KA, KA, DB, KB, KB, v) / ex - 1) < 1e-4
        g = lambda h: casimir_polder(DA, h * KA, h * KA, DB, h * KB, h * KB, v)
        assert abs((g(1e-4) - g(-1e-4)) / 2e-4 / E3 - 1) < 1e-4

# fermion models: MP2, MP3 and FCI from the determinant-space definition
def monomer(n, t, gam):
    h = -t * (np.eye(n, k=1) + np.eye(n, k=-1)); F = h.copy(); o = n // 2
    for _ in range(400):
        e, C = np.linalg.eigh(F); P = 2 * C[:, :o] @ C[:, :o].T
        F = h - 0.5 * gam * P + np.diag(gam @ (np.diag(P) - 1) + 0.5 * np.diag(gam))
    e, C = np.linalg.eigh(F); Co, Cv = C[:, :o], C[:, o:]; m = o * o
    assert np.allclose(np.diag(P), 1, atol=1e-10)
    K = np.einsum('pi,pa,pq,qk,qc->iakc', Co, Cv, gam, Co, Cv)
    J = np.einsum('pi,pk,pq,qa,qc->iakc', Co, Co, gam, Cv, Cv)
    return dict(h=h, F=F, D=(e[None, o:] - e[:o, None]).ravel(), C=(2 * K).reshape(m, m),
                a=(2 * K - J).reshape(m, m), b=(2 * K - K.transpose(0, 3, 2, 1)).reshape(m, m),
                rho=np.einsum('pi,pa->pia', Co, Cv).reshape(n, m))

def one_body(h, strings):
    idx = {s: i for i, s in enumerate(strings)}; M = np.zeros((len(strings),) * 2); n = len(h)
    par = lambda s, p: (-1)**bin(s & ((1 << p) - 1)).count('1')
    for s in strings:
        for q in range(n):
            if s >> q & 1:
                s1 = s ^ (1 << q)
                for p in range(n):
                    if not s1 >> p & 1:
                        M[idx[s1 | (1 << p)], idx[s]] += h[p, q] * par(s, q) * par(s1, p)
    I = np.eye(len(strings))
    return np.kron(M, I) + np.kron(I, M)

def dimer(nA, nB, t, gA, gB, shift):
    A, B = monomer(nA, t, gA), monomer(nB, t, gB); n = nA + nB; Z = np.zeros((nA, nB))
    g = COUL / np.sqrt((1.4 * np.arange(nA)[:, None] - 1.4 * np.arange(nB)[None, :] - shift)**2 + 16.)
    blk = lambda X, Y: np.block([[X, Z], [Z.T, Y]])
    strings = [sum(1 << p for p in c) for c in combinations(range(n), n // 2)]
    occ = np.array([[s >> p & 1 for p in range(n)] for s in strings], float)
    na, nb = np.repeat(occ, len(occ), 0), np.tile(occ, (len(occ), 1)); dn = na + nb - 1
    gam = blk(gA, gB); off = gam - np.diag(np.diag(gam))
    H = one_body(blk(A['h'], B['h']), strings) + np.diag(
        ((na - .5) * (nb - .5)) @ np.diag(gam) + 0.5 * np.einsum('xp,pq,xq->x', dn, off, dn))
    V = np.einsum('xp,pq,xq->x', dn[:, :nA], g, dn[:, nA:])
    e0, U = np.linalg.eigh(one_body(blk(A['F'], B['F']), strings))
    W0, Vt = U.T @ H @ U - np.diag(e0), U.T @ (V[:, None] * U)
    mp = 0.5 * (rspt(e0, W0 + Vt, 3) + rspt(e0, W0 - Vt, 3)) - rspt(e0, W0, 3)
    en, X = np.linalg.eigh(H); assert en[1] - en[0] > 1e-2 and e0[1] - e0[0] > 1e-2
    fci = -np.sum((X.T @ (V * X[:, 0]))[1:]**2 / (en[1:] - en[0]))
    v = 2 * A['rho'].T @ g @ B['rho']
    E2 = e2(A['D'], B['D'], v); E3 = e3(A['D'], A['a'], A['b'], B['D'], B['a'], B['b'], v)
    assert abs(mp[2] / E2 - 1) < 1e-7 and abs(mp[3] - E3) < 1e-7 * abs(E2)
    E3c = e3(A['D'], A['C'], A['C'], B['D'], B['C'], B['C'], v); assert E3c > 0
    td = casimir_polder(A['D'], A['a'], A['b'], B['D'], B['a'], B['b'], v)
    return A, mp[2], mp[3], E3c, td, fci

ohno = lambda n, U: COUL / np.sqrt((1.4 * (np.arange(n)[:, None] - np.arange(n)[None, :]))**2 + (COUL / U)**2)
_, E2, E3, E3c, td, fci = dimer(4, 2, 2.5, ohno(4, 10.), ohno(2, 10.), 0.7)
print("PPP 4+2 sites: t=2.5 eV, U=10 eV (Ohno), bond 1.4 A, gap 4 A, shift 0.7 A")
print(f" E2={1e3*E2:.4f} E3={1e3*E3:.4f} meV; E3 Coulomb={1e3*E3c:.4f} exchange={1e3*(E3-E3c):.4f} meV")
print(f" TDHF={1e3*td:.4f} FCI={1e3*fci:.4f} meV")
res = []
for U, gam in [(2., 0.), (10., 8.)]:
    G = np.array([[U, gam], [gam, U]])
    A, E2, E3, E3c, td, fci = dimer(2, 2, 2.5, G, G, 0.)
    assert abs(E3 / E2 + (1.5 * (U - gam) - gam) / (5. + gam)) < 1e-7
    res.append((E2, E3, fci))
    print(f"2+2 sites t=2.5 U={U:.0f} gamma={gam:.0f} eV: D={A['D'][0]:.3f} a={A['a'][0,0]:.3f} b={A['b'][0,0]:.3f} eV")
    print(f" E2={1e3*E2:.4f} MP3={1e3*(E2+E3):.4f} TDHF={1e3*td:.4f} FCI={1e3*fci:.4f} meV")
    print(f" FCI/E2={fci/E2:.4f} w(TDHF)={(td-E2)/E3:.4f} w(FCI)={(fci-E2)/E3:.4f}")
assert abs(res[0][2] / res[1][2] - 1) < 1e-8
assert res[0][0] < res[0][2] < res[0][0] + res[0][1] and res[1][0] > res[1][2] and res[1][1] < 0

# uniform screening: weight function and its landmarks
wfun = lambda x: (1 - (1 + x)**-1.5) / (1.5 * x)
for x in (0.1, 0.3, 0.5, 1.0):
    wm = (modes(1., x / 2, x / 2, 1e-3) / 1e-6 + 0.5) / series_v2(1., x / 2, x / 2, 3)[3]
    assert abs(wm - wfun(x)) < 1e-4
    print(f"uniform x={x:.1f}: E/E2={(1+x)**-1.5:.4f} MP3/E2={1-1.5*x:.4f} MP2.5/E2={1-0.75*x:.4f} w={wfun(x):.4f}")
for tgt in (0.75, 0.5, 0.25):
    x = brentq(lambda y: wfun(y) - tgt, 0.01, 10.)
    print(f"w={tgt:.2f} at x={x:.4f}, E2/E={(1+x)**1.5:.4f}")

# planar six-ring: site-site dipole kernel of the uniform modes
pos = np.array([[np.cos(k * np.pi / 3), np.sin(k * np.pi / 3), 0.] for k in range(6)])
T = np.zeros((3, 3))
for i, j in combinations(range(6), 2):
    r = pos[i] - pos[j]; d = np.linalg.norm(r)
    T += 2 * (np.eye(3) / d**3 - 3 * np.outer(r, r) / d**5) / 6
assert T[2, 2] > 0 and abs(T[0, 0] / T[2, 2] + 0.5) < 1e-10 and abs(T[1, 1] / T[2, 2] + 0.5) < 1e-10
print(f"six-ring kernel x,y,z (1/bond^3): {T[0,0]:.4f} {T[1,1]:.4f} {T[2,2]:.4f}")

# worked example: stacked pair of three-dimensional oscillators
D, alpha, R, x0, sp = 15., 10., 4., 0.1, 0.2
vs = alpha * D / 2 * np.array([1., 1., -2.]) / R**3
print(f"example: D={D} eV, alpha0={alpha} A^3, R={R} A, x0={x0}, s={sp}; 1 eV={KCAL:.4f} kcal/mol")
print(f" v_par={vs[0]:.4f} eV, v_perp={vs[2]:.4f} eV")
ws = []
for name, xs in [("spread", np.array([x0 - sp, x0 - sp, x0 + 2 * sp])), ("uniform", np.full(3, x0 + sp))]:
    E = sum(v * v * series_v2(D, x * D / 2, x * D / 2, 4) for v, x in zip(vs, xs))
    Dv, K = np.full(3, D), np.diag(xs * D / 2)
    ex = casimir_polder(Dv, K, K, Dv, K, K, np.diag(vs))
    sh = vs**2 / np.sum(vs**2); m1, m2, mr = sh @ xs, sh @ xs**2, sh @ (1 + xs)**-1.5
    assert abs(E[2] + 0.75 * D * alpha**2 / R**6) < 1e-7 and abs(ex / E[2] - mr) < 1e-7
    assert abs(E[3] / E[2] + 1.5 * m1) < 1e-6 and abs(E[4] / E[3] + 1.25 * m2 / m1) < 1e-4
    w = (ex - E[2]) / E[3]; ws.append(w); mp3, mp25 = E[2] + E[3], E[2] + E[3] / 2
    assert E[2] < ex < mp3 and abs(mp25 - ex) < min(abs(E[2] - ex), abs(mp3 - ex))
    full = sum(modes(D, x * D / 2, x * D / 2, v) for v, x in zip(vs, xs))
    print(f"{name}: x_par={xs[0]:.2f} x_perp={xs[2]:.2f} <x>={m1:.4f} <x^2>={m2:.4f} <r>={mr:.4f}")
    print(f" r_par={(1+xs[0])**-1.5:.4f} r_perp={(1+xs[2])**-1.5:.4f}")
    print(f" E2={E[2]:.4f} E3={E[3]:.4f} E4={E[4]:.4f} eV, E4/E3={E[4]/E[3]:.4f}")
    print(f" MP2={E[2]:.4f} MP3={mp3:.4f} MP2.5={mp25:.4f} resummed={ex:.4f} eV")
    print(f" MP2={KCAL*E[2]:.3f} MP3={KCAL*mp3:.3f} MP2.5={KCAL*mp25:.3f} resummed={KCAL*ex:.3f} kcal/mol")
    print(f" magnitude errors %: MP2 {100*(E[2]/ex-1):+.1f} MP3 {100*(mp3/ex-1):+.1f} MP2.5 {100*(mp25/ex-1):+.1f}")
    print(f" w={w:.4f}, geometric estimate={1/(1-E[4]/E[3]):.4f}, all orders in v={full:.4f} eV")
assert ws[0] < ws[1] - 0.1
print("verified")
```

Running it gives:

```
x=0.4 orders 2..6 over E2: [ 1.    -0.6    0.3   -0.14   0.063]
PPP 4+2 sites: t=2.5 eV, U=10 eV (Ohno), bond 1.4 A, gap 4 A, shift 0.7 A
 E2=-2.5613 E3=-0.5963 meV; E3 Coulomb=1.8276 exchange=-2.4239 meV
 TDHF=-3.1673 FCI=-2.4679 meV
2+2 sites t=2.5 U=2 gamma=0 eV: D=5.000 a=1.000 b=1.000 eV
 E2=-4.0846 MP3=-1.6339 TDHF=-2.4658 FCI=-2.1640 meV
 FCI/E2=0.5298 w(TDHF)=0.6605 w(FCI)=0.7837
2+2 sites t=2.5 U=10 gamma=8 eV: D=13.000 a=-7.000 b=1.000 eV
 E2=-1.5710 MP3=-2.1753 TDHF=-2.4658 FCI=-2.1640 meV
 FCI/E2=1.3774 w(TDHF)=1.4809 w(FCI)=0.9813
uniform x=0.1: E/E2=0.8668 MP3/E2=0.8500 MP2.5/E2=0.9250 w=0.8881
uniform x=0.3: E/E2=0.6747 MP3/E2=0.5500 MP2.5/E2=0.7750 w=0.7230
uniform x=0.5: E/E2=0.5443 MP3/E2=0.2500 MP2.5/E2=0.6250 w=0.6076
uniform x=1.0: E/E2=0.3536 MP3/E2=-0.5000 MP2.5/E2=0.2500 w=0.4310
w=0.75 at x=0.2616, E2/E=1.4171
w=0.50 at x=0.7644, E2/E=2.3438
w=0.25 at x=2.2010, E2/E=5.7271
six-ring kernel x,y,z (1/bond^3): -1.2550 -1.2550 2.5099
example: D=15.0 eV, alpha0=10.0 A^3, R=4.0 A, x0=0.1, s=0.2; 1 eV=23.0605 kcal/mol
 v_par=1.1719 eV, v_perp=-2.3438 eV
spread: x_par=-0.10 x_perp=0.50 <x>=0.3000 <x^2>=0.1700 <r>=0.7533
 r_par=1.1712 r_perp=0.5443
 E2=-0.2747 E3=0.1236 E4=-0.0875 eV, E4/E3=-0.7083
 MP2=-0.2747 MP3=-0.1511 MP2.5=-0.2129 resummed=-0.2069 eV
 MP2=-6.334 MP3=-3.484 MP2.5=-4.909 resummed=-4.771 kcal/mol
 magnitude errors %: MP2 +32.8 MP3 -27.0 MP2.5 +2.9
 w=0.5482, geometric estimate=0.5854, all orders in v=-0.2093 eV
uniform: x_par=0.30 x_perp=0.30 <x>=0.3000 <x^2>=0.0900 <r>=0.6747
 r_par=0.6747 r_perp=0.6747
 E2=-0.2747 E3=0.1236 E4=-0.0463 eV, E4/E3=-0.3750
 MP2=-0.2747 MP3=-0.1511 MP2.5=-0.2129 resummed=-0.1853 eV
 MP2=-6.334 MP3=-3.484 MP2.5=-4.909 resummed=-4.273 kcal/mol
 magnitude errors %: MP2 +48.2 MP3 -18.5 MP2.5 +14.9
 w=0.7230, geometric estimate=0.7273, all orders in v=-0.1879 eV
verified
```
